# Counting ions in triangular pits on Zn-terminated ZnO

## Problem

Zinc oxide in the wurtzite structure is cut perpendicular to its polar axis so that the outermost atoms are Zn. The surface is a stack of bilayers. In each bilayer the Zn atoms form a triangular net with lattice constant $a$, and the O atoms lie slightly below them. Each O is bonded to three Zn atoms of its own bilayer and to one Zn directly beneath it, in the next bilayer. Each surface Zn is bonded to three O atoms below it and lacks its fourth neighbour, which would lie above. A surface cell contains one Zn and one O of the top bilayer.

A pit one bilayer deep is made by removing a triangle of Zn atoms with $n$ atoms along each edge. An O atom is removed with them if all three of its upper Zn neighbours belong to the triangle; otherwise it stays. The triangle is oriented so that its smallest version with three atoms, $n=2$, has an O atom under its centre.

Use formal charges, $+2e$ for Zn and $-2e$ for O. The surface is clean and the atoms keep their bulk positions.

1. How many Zn and O atoms does the pit remove, and how are the O atoms on its edge bonded? What changes if the triangle is inverted?
2. How many surface cells $N$ must there be per pit for the surface to have neither surplus nor missing electrons? What fraction of a Zn layer is then missing, net of the removed O?
3. Does electrostatics ask for the same fraction?
4. For which $n$ is there room for the pits?
5. Evaluate the case $n=3$ with rough values for ZnO, and size the main effects left out.

## Solution

### 1. Atoms removed and the edge

Label the Zn sites by integers $(i,j)$, along two axes at $60^\circ$. Give each O the label of one of its upper neighbours, so that O $(i,j)$ is bonded to Zn

$$(i,j),\quad (i+1,j),\quad (i,j+1).$$

The removed Zn atoms are those with $i\ge 0$, $j\ge 0$ and $i+j\le n-1$. The rows contain $n, n-1,\dots,1$ atoms, hence

$$N_{\rm Zn}=\frac{n(n+1)}{2}.$$

O $(i,j)$ loses all three upper neighbours if $i\ge0$, $j\ge0$ and $i+j+1\le n-1$. This is a triangle with $n-1$ atoms per edge, so

$$N_{\rm O}=\frac{n(n-1)}{2},\qquad N_{\rm Zn}-N_{\rm O}=\frac{n}{2}\left[(n+1)-(n-1)\right]=n .$$

The area of the pit grows as $n^2$, but its net loss of Zn grows as $n$: the interior is removed in neutral ZnO pairs, and the imbalance belongs to the edge.

Now count the bonds cut at the O atoms that stay. The removed Zn atoms had $3N_{\rm Zn}$ bonds within the bilayer. Of these, $3N_{\rm O}$ led to O atoms that left too. The remaining number is

$$3N_{\rm Zn}-3N_{\rm O}=3n .$$

No O beside an isolated pit loses two of these bonds. If $(i,j)$ and $(i+1,j)$ are both removed, then $i,j\ge0$ and $i+j+1\le n-1$, so $(i,j+1)$ is removed as well. The pair $(i,j)$, $(i,j+1)$ works in the same way. If $(i+1,j)$ and $(i,j+1)$ are removed, then again $i,j\ge0$ and $i+j+1\le n-1$, so $(i,j)$ is removed. An O that loses two upper neighbours thus loses three and leaves. The edge therefore consists of $3n$ O atoms, each with one cut bond.

For the inverted triangle, the removed sites have $i,j\le0$ and $i+j\ge-(n-1)$. O $(i,j)$ leaves if $i+1\le0$, $j+1\le0$ and $i+j\ge-(n-1)$. With $p=-(i+1)$ and $q=-(j+1)$ this reads $p,q\ge0$ and $p+q\le n-3$, which gives $(n-1)(n-2)/2$ O atoms. The net loss is

$$\frac{n(n+1)-(n-1)(n-2)}{2}=\frac{4n-2}{2}=2n-1 .$$

The edge changes as well: three of its O atoms have one cut bond, and the other $3(n-1)$ have two. The two orientations agree for a single vacancy, $n=1$, and differ for every larger pit. The orientation is thus a condition of the result that follows.

### 2. Cells per pit

A Zn atom has two valence electrons for four bonds and brings $\tfrac12$ electron to each. An O atom brings six electrons to four bonds, or $\tfrac32$ to each. A Zn–O bond then holds two electrons. At a surface without partly filled states, O dangling bonds hold two electrons and Zn dangling bonds are empty. Each Zn dangling bond therefore has $\tfrac12$ electron to give, and each O dangling bond lacks $\tfrac12$.

Let there be $N$ surface cells per pit. The Zn dangling bonds come from two places:

- $N-N_{\rm Zn}$ belong to the Zn atoms left in the top layer;
- $N_{\rm O}$ belong to Zn atoms on the pit floor, since each removed O sat on one Zn of the next bilayer.

Together they number $N-N_{\rm Zn}+N_{\rm O}=N-n$. There are $3n$ O dangling bonds, one for each cut bond. The electron surplus per pit is

$$S=\tfrac12(N-n)-\tfrac12(3n)=\tfrac12(N-4n).$$

It vanishes for

$$\boxed{N=4n}$$

and the net fraction of a Zn layer that is missing is $n/N=1/4$, whatever the value of $n$.

Counting the removed ions gives the same answer without a count of the bonds at the pit edge. The intact surface has a surplus of $N/2$ electrons. Removing a Zn atom takes away the two electrons it had supplied, and removing an O atom takes away a demand for two. Hence

$$S=\frac N2-2(N_{\rm Zn}-N_{\rm O})=\frac N2-2n ,$$

as before. This form shows what happens in other cases. Inverted pits need $N=4(2n-1)$ cells each. Pits of different sizes, all in the original orientation, need $N=4\sum n$ cells in total, because their net losses add. Pits with edges 3 and 2, for example, together compensate 20 cells. What is fixed for this orientation is the total edge length per area, not the size of the individual pit.

The quarter layer is a net quantity. The fraction of top Zn sites that lie inside pits is

$$\frac{N_{\rm Zn}}{4n}=\frac{n+1}{8},$$

which is $1/4$ for single vacancies and $1/2$ for $n=3$.

### 3. The electrostatic condition

Replace the atomic planes by uniform sheets of charge $\pm\sigma$, where $\sigma=2e/A$ and $A$ is the area of a surface cell. Let $c$ be the lattice constant along the polar axis and $uc$ the length of the Zn–O bond along this axis. A bilayer period is $c/2$. It contains a short gap $(\tfrac12-u)c$, with O below and Zn above, and a long gap $uc$ between bilayers.

Take a slab with a Zn face on top and an O face at the bottom, and remove a net fraction $\theta$ of the layer charge at each face. The compensation of the O face is an assumption here. For the field deep inside, only the net charge removed at a face matters; the neutral pairs taken out by the pits change the potential step at the surface, but not the inner field.

The slab is neutral, so the upward field at any height is the charge per area below it, divided by $\varepsilon_0$. Below a short gap this charge is $-\sigma(1-\theta)$, and below a long gap it is $-\sigma(1-\theta)+\sigma=\theta\sigma$. The mean over one period is

$$\bar E=\frac{\sigma}{\varepsilon_0}\,\frac{-(1-\theta)(\tfrac12-u)+\theta u}{\tfrac12}
=\frac{\sigma}{\varepsilon_0}\,\frac{\tfrac{\theta}{2}-(\tfrac12-u)}{\tfrac12}
=\frac{\sigma}{\varepsilon_0}\left[\theta-(1-2u)\right].$$

Without compensation, $\theta=0$, the mean field is not zero, and the potential difference grows in proportion to the thickness. It vanishes for $\theta=1-2u$. In ideal wurtzite, where all bonds have equal length and tetrahedral angles, $u=3/8$ and $\theta=1/4$. Electrostatics and electron counting then agree. For other values of $u$ the sheet model asks for a slightly different fraction, while the electron count still gives $1/4$. Part 5 evaluates the difference.

### 4. Room for the pits

Consider equal pits on one terrace, all with the orientation required above. Two of them, displaced by $(x,y)$, must not share a Zn site. Define

$$d(x,y)=\max(|x|,|y|,|x+y|).$$

If the pits overlap, $(x,y)$ is the difference of two sites of the triangle. The coordinates $i$ and $j$ and the sum $i+j$ all lie between 0 and $n-1$, so $d\le n-1$. Conversely, suppose $d\le n-1$. The site with $i=\max(0,-x)$, $j=\max(0,-y)$ and its displaced partner $(\max(0,x),\max(0,y))$ both have non-negative coordinates. The coordinate sum of each is one of $0,|x|,|y|,|x+y|$, hence at most $n-1$. Both sites lie in the triangle, and the pits overlap. Pits are thus disjoint exactly when $d\ge n$.

Draw around each pit's reference site the hexagon $d\le n/2$. If the interiors of two hexagons had a common point, the triangle inequality for $d$ would give a displacement with $d<n$, which is excluded. The hexagons therefore do not overlap. With $r=n/2$, each is a square of side $2r$ in the $(x,y)$ coordinates, without two corner triangles of area $r^2/2$:

$$4r^2-r^2=3r^2=\frac{3n^2}{4}\ \text{cells}.$$

Compensation offers $4n$ cells per pit, so

$$4n\ge\frac{3n^2}{4}\quad\Rightarrow\quad n\le\frac{16}{3}\quad\Rightarrow\quad n\le5 .$$

The bound can be met for each of these sizes. Suitable periodic arrangements are:

- $n=1$: vectors $(2,0)$ and $(0,2)$, 4 cells;
- $n=2$: vectors $(2,2)$ and $(-3,1)$, 8 cells;
- $n=3$: vectors $(2,2)$ and $(-4,2)$, 12 cells;
- $n=4$: vectors $(4,0)$ and $(0,4)$, 16 cells.

For $n=5$, an enumeration of all lattices with one pit per 20 cells finds none without overlap. The vectors $(5,-2)$ and $(2,3)$ do work, with $5\cdot3+2\cdot2=19$ cells. If every twentieth pit of this lattice is left out, 19 pits remain on $20\cdot19=380$ cells, which is 20 cells per pit on average. For $n=6$ the hexagon needs 27 cells and only 24 are available. Equal pits of this size and orientation, one bilayer deep, therefore cannot compensate the surface alone. For inverted pits the limit is different, since compensation offers each of them $4(2n-1)$ cells.

A stricter demand is that neighbouring pits share no edge O. Each pit then needs its own $N_{\rm O}+3n$ O sites, and

$$\frac{n(n-1)}{2}+3n\le4n\quad\Rightarrow\quad n\le3 .$$

For $n=4$ and $n=5$ some O atoms border two pits and lose more than one upper neighbour. The number of cut bonds is still $3n$ per pit, so the electron count stands, but the edges are no longer those of isolated pits. In the arrangements listed above for these two sizes the pit floors join up and the remaining top layer falls apart into islands: six Zn and ten O per island for $n=4$, and pieces of three Zn and single Zn atoms in the 19-cell lattice for $n=5$. Some other 16-cell lattices for $n=4$ keep the terrace connected.

The case $n=3$ meets the stricter demand with nothing to spare. In its lattice, two sites are equivalent if they agree in $x$ modulo 2 and in $x-y$ modulo 6. The three removed O atoms have the labels $(0,0)$, $(1,1)$, $(0,5)$. The nine edge O atoms have $(1,5)$, $(1,4)$, $(1,3)$, $(0,1)$, $(1,2)$, $(0,3)$, $(0,2)$, $(1,0)$, $(0,4)$. All twelve labels differ, so every O site of the cell is used once.

### 5. Numbers for $n=3$

The model inputs, set near the values of ZnO and not quoted as measurements, are $a=0.325$ nm, $c=0.52$ nm, $u=0.382$, relative permittivity $\varepsilon_r=8.5$ and band gap 3.4 eV.

The pit removes $3\cdot4/2=6$ Zn and $3\cdot2/2=3$ O, a net loss of 3 Zn on 12 cells. There are $12-6+3=9$ Zn dangling bonds and 9 O dangling bonds, so the electrons balance. The $n+1$ Zn atoms left along one side of the rim span $na=0.975$ nm, the edge O atoms on that side span $(n-1)a=0.65$ nm, and the depth is $c/2=0.26$ nm. A vector $(x,y)$ has length $a\sqrt{x^2+xy+y^2}$, so both lattice vectors measure $\sqrt{12}\,a=1.126$ nm.

With $A=\tfrac{\sqrt3}{2}a^2=0.09147$ nm², the pit density is

$$\frac{1}{12\cdot0.09147\ \text{nm}^2}=9.1\times10^{13}\ \text{cm}^{-2}.$$

The full Zn layer carries $\sigma=2e/A=350$ µC/cm², and the pits remove a net quarter of it, 87.6 µC/cm².

**Without pits.** The formal field $\sigma(1-2u)/(\varepsilon_0\varepsilon_r)$ would be 110 MV/cm. Its potential drop would reach the band gap within 0.31 nm, little more than one bilayer. The permittivity used here is the static one, which lets the ions shift in the field. With ions held strictly at their bulk positions only the electronic part, roughly 3.7, would remain, and this field and the one in the next paragraph would be about 2.3 times larger. Linear dielectric response is doubtful at such a field, but the estimate shows that an uncompensated insulating crystal is not a sensible starting point.

**Departure from ideal $u$.** The sheet model asks for $1-2u=0.236$ instead of $0.250$, or 12.7 cells per pit instead of 12. At 12 cells the pits remove slightly too much positive charge. The excess is $0.014\,\sigma=4.9$ µC/cm², equivalent to $3.1\times10^{13}$ carriers per cm². It leaves a field of 6.5 MV/cm, directed towards the Zn face, whose potential drop equals the gap over 5.2 nm. In a thicker crystal this remainder must be screened by carriers or adsorbates, or avoided by a pit density about 6% lower, with the net charge removed at the O face lowered to match. The lower density leaves about 0.36 electron per pit over in the count of part 2; these electrons must pass to the O face, which lacks the same number. The quarter layer is the leading part of the compensation, not all of it. The remainder, $2(u-\tfrac38)\sigma$, is a small difference: a change of $u$ by 0.001 shifts it by about 14%, so the numbers in this paragraph are estimates of its size only. They also rest on formal point charges: the spontaneous polarization of the real crystal has an electronic part that the sheet model omits and that need not vanish at $u=\tfrac38$.

**Adsorbed OH.** An OH group that binds to a surface Zn brings one electron to the new bond and the Zn brings $\tfrac12$, so $\tfrac12$ is missing. A surplus of $\tfrac12$ has become a lack of $\tfrac12$, and each OH takes up one electron. With a coverage $\eta$ per cell,

$$\frac N2-2n-\eta N=0\quad\Rightarrow\quad N=\frac{2n}{\tfrac12-\eta}.$$

For $\eta=0.05$ this gives 13.3 cells per pit. At $\eta=\tfrac12$ no pits are needed.

**Lateral structure.** The sheet model smears the pits out. Treating the crystal as an isotropic dielectric, the slowest lateral ripple of their potential has the wave number $G=4\pi/(\sqrt3L)$, with $L=1.126$ nm. Laplace's equation makes it decay into the crystal as $e^{-Gz}$, with $1/G=0.155$ nm. At a depth of 1 nm the factor is 0.0016, and the ripple field of the removed ions is at most about 0.09 MV/cm against the mean remainder of 6.5 MV/cm, so the averaged field is adequate there. Nearer the surface it is not: the ripple reaches about 37 MV/cm at a depth of 0.26 nm, and at 0.52 nm it is still about 2.8 MV/cm, more than two fifths of the mean.

**The real surface.** Triangular pits and islands with steps one bilayer high are known on Zn-terminated ZnO. The lattice constants, permittivity and gap used here are typical of the material. The perfect array of equal pits is an idealization: real surfaces have mixed sizes, islands, steps and adsorbates. Mixed sizes leave the rule intact in the form $N=4\sum n$. Adsorbates that take up or supply electrons do not: 5% OH already raises the number of cells per pit by 11%. The count also says nothing about energy. Whether pits form, and of which size, depends on relaxation, step energies and competing reconstructions, which are outside this model. The numerical output below lists the counts for $n=1$ to 6 and the values used here.

## Numbers as computed

```
n: Zn out, O out, net Zn, edge O, cells 4n, least cells, inverted net
1: 1, 0, 1, 3, 4, 1, 1
2: 3, 1, 2, 6, 8, 3, 3
3: 6, 3, 3, 9, 12, 7, 5
4: 10, 6, 4, 12, 16, 12, 7
5: 15, 10, 5, 15, 20, 19, 9
6: 21, 15, 6, 18, 24, 27, 11
sizes that fit at 4n cells: [1, 2, 3, 4, 5]
sizes with a simple lattice at 4n: [1, 2, 3, 4]
sizes with all edge O separate: [1, 2, 3]
lattices with surplus (N-4n)/2 confirmed: 505
n=5 diluted: pits 19, cells 380 surplus 0.0 e
mixed edges 3 and 2 in 20 cells: surplus 0.0 e
EXAMPLE n = 3  cells per pit = 12
input a = 0.325 nm, c = 0.52 nm, u = 0.382 (rough)
input relative permittivity = 8.5, gap = 3.4 eV (rough)
Zn dangling bonds per pit: 9
O dangling bonds per pit: 9
fraction of top Zn sites inside pits = 0.500
superlattice period = 1.126 nm
pit edge n*a = 0.975 nm, pit depth c/2 = 0.260 nm
surface cell area = 0.09147 nm2
pit density = 9.110e+13 cm^-2
full Zn layer charge = 350.3 uC/cm2
net charge removed = 87.6 uC/cm2
sheet-model fraction 1-2u = 0.236
cells per pit for zero sheet field = 12.71
residual sheet charge (size) = 4.90 uC/cm2
same in carriers = 3.06e+13 cm^-2
residual field = 6.52 MV/cm
thickness where residual drop = gap: 5.22 nm
formal field without pits = 110 MV/cm
thickness where that drop = gap: 0.31 nm
cells per pit with OH cover 0.05: 13.33
decay length of lateral ripple = 0.155 nm
ripple factor 1 nm below surface = 1.6e-03
```
